**Ideal and finite-chain interface widths of a symmetric diblock copolymer**

The program tests the long-chain mean-field width $\Delta=2b/\sqrt{6\chi}$, where $b$ is the statistical segment length, $\chi$ the contact parameter per segment, and $\Delta$ the inverse composition slope at the centre. For $b=0.7$ nm and $\chi=0.04$ it gives 2.858 nm. For two parameter sets, it asserts that direct minimization of the interface free energy reproduces the width, the tension and the 10–90 % width within 0.4 to 0.5 %. It also asserts that the tanh profile satisfies the field equations, and that a rough estimate of the field error from freely jointed bonds, taken relative to $\chi$, shrinks about in proportion to $\chi$. Full self-consistent field calculations for separate A and B chains extrapolate to 1.0006 times the ideal width, with an asserted tolerance of 1 %. For diblocks the program does not assert the limiting width; it asserts that the width exceeds both the ideal value and, for $N$ up to 2000, that of separate chains of $N$ segments, that the excess falls as the chains lengthen, and that a finer grid leaves the width at $N=500$ unchanged within 0.1 %; the output shows 4.362 nm at $N=500$ and 3.256 nm at $N=8000$. The two printed diblock extrapolations, 1.067 and 1.018, are not tested and show that these chain lengths do not fix the limit precisely. The capillary-wave variance is asserted to agree with an explicit sum over modes, but its wavelength cutoffs remain an estimate, and both rest on an area cost that holds only for small slopes, whereas the rms slope here is about 1.

## Numerical check

```python
# Result under test: the ideal interface between long, strongly segregated
# A and B blocks has phi_A(x) = [1 + tanh(2x/Delta)]/2, with
# Delta = 2 b / sqrt(6 chi) and Delta = 1/|dphi_A/dx| at the centre.
# b: statistical segment length (nm), <R^2> = N b^2 for N segments;
# chi: contact parameter per segment (units of kT); v: segment volume (nm^3);
# phi: volume fraction; w: field per segment (kT); gamma: interface tension.
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann
from scipy.optimize import minimize

b, chi, N_chain, v_segment, temperature = 0.7, 0.04, 500, 0.15, 450.0


def ideal_width(length, contact):
    return 2 * length / np.sqrt(6 * contact)


delta = ideal_width(b, chi)


# Direct minimization of the interface functional on half of the profile.
# phi_A = sin(theta)^2, centre at theta = pi/4, pure A at theta = pi/2.
def minimized_interface(length, contact, half_box=12.0, cells=300):
    h = half_box / cells
    scale = 1000.0

    def energy_and_gradient(inner):
        th = np.concatenate(([np.pi / 4], inner, [np.pi / 2]))
        local = contact * np.sin(2 * th) ** 2 / 4
        energy = length**2 / 6 * np.sum(np.diff(th) ** 2) / h
        energy += h * (np.sum(local) - 0.5 * (local[0] + local[-1]))
        grad = length**2 / 3 * (2 * th[1:-1] - th[:-2] - th[2:]) / h
        grad += contact * h * np.sin(4 * th[1:-1]) / 2
        return scale * energy, scale * grad

    start = np.linspace(np.pi / 4, np.pi / 2, cells + 1)[1:-1]
    fit = minimize(energy_and_gradient, start, jac=True, method="L-BFGS-B",
                   options=dict(maxiter=20000, maxfun=40000, maxcor=30,
                                ftol=1e-15, gtol=1e-8))
    th = np.concatenate(([np.pi / 4], fit.x, [np.pi / 2]))
    x = h * np.arange(cells + 1)
    width = h / (th[1] - th[0])       # dphi/dx = dtheta/dx at the centre
    x90 = np.interp(0.9, np.sin(th) ** 2, x)
    return width, 2 * fit.fun / scale, 2 * x90


for length, contact in ((b, chi), (0.5, 0.1)):
    width_min, tension_min, w1090_min = minimized_interface(length, contact)
    target = ideal_width(length, contact)
    assert abs(width_min / target - 1) < 4e-3
    assert abs(tension_min / (length * np.sqrt(contact / 6)) - 1) < 4e-3
    assert abs(w1090_min / (target * np.arctanh(0.8)) - 1) < 5e-3
    if length == b:
        example_min = (width_min, tension_min, w1090_min)

# The tanh profile must satisfy the difference of the two field equations.
X = sp.symbols("X", real=True)
B, C = sp.Rational(7, 10), sp.Rational(1, 25)
D_ideal = 2 * B / sp.sqrt(6 * C)
phi_a = 1 / (1 + sp.exp(-4 * X / D_ideal))
phi_b = 1 / (1 + sp.exp(4 * X / D_ideal))
field_a = B**2 / 6 * sp.diff(sp.sqrt(phi_a), X, 2) / sp.sqrt(phi_a)
field_b = B**2 / 6 * sp.diff(sp.sqrt(phi_b), X, 2) / sp.sqrt(phi_b)
mismatch = field_a - field_b - C * (phi_b - phi_a)
for point in (-3, -1, sp.Rational(1, 3), 2):
    assert abs(sp.N(mismatch.subs(X, point), 30)) < 1e-20


# Freely jointed bonds of fixed length b: the x step is uniform on [-b, b].
def bond_deviation(contact):
    nodes, weights = np.polynomial.legendre.leggauss(24)
    width = ideal_width(b, contact)
    x = np.linspace(-3 * width, 3 * width, 601)

    def root_phi(pos, sign):
        return (1 + np.exp(-4 * sign * pos / width)) ** -0.5

    fields = []
    for sign in (1, -1):
        moved = root_phi(x[:, None] + b * nodes, sign) @ weights / 2
        fields.append(np.log(moved / root_phi(x, sign)))
    wanted = -contact * np.tanh(2 * x / width)
    return np.max(np.abs(fields[0] - fields[1] - wanted)) / contact


bond_error = bond_deviation(chi)
assert bond_error < 0.06
assert 3.4 < bond_deviation(0.01) / bond_deviation(0.0025) < 4.6


# Full self-consistent field theory (SCFT) between two reflecting planes.
# joined=True: symmetric diblocks of N segments, half a lamellar period.
# joined=False: separate A and B chains of N segments each, equal volumes.
# In both cases B is the mirror image of A.
class Film:
    def __init__(self, segments, points, joined=True):
        self.N, self.M, self.joined = segments, points, joined
        m = np.arange(points)
        cosines = np.cos(np.pi * np.outer(m, m + 0.5) / points)
        cosines *= np.sqrt(2 / points)
        cosines[0] /= np.sqrt(2)
        self.basis, self.m, self.jac = cosines, m, None

    def density(self, w, period):
        n = self.N / 2 if self.joined else self.N
        wave = 2 * np.pi * self.m / period
        kinetic = (self.basis.T * (b**2 * wave**2 / 6)) @ self.basis
        E, V = np.linalg.eigh(kinetic + np.diag(w))
        lowest = E[0]
        E = E - lowest
        from_end = V.sum(axis=0)
        log_q = 0.0
        other = from_end
        if self.joined:
            junction = V @ (np.exp(-n * E) * from_end)
            other = V.T @ junction[::-1]
            Q = np.mean(junction * junction[::-1])
            log_q = np.log(Q) - 2 * n * lowest
        y = n * np.abs(E[:, None] - E[None, :])
        safe = np.where(y < 1e-12, 1.0, y)
        factor = np.where(y < 1e-12, 1.0, -np.expm1(-safe) / safe)
        overlap = n * np.exp(-n * np.minimum(E[:, None], E[None, :])) * factor
        kernel = from_end[:, None] * overlap * other[None, :]
        phi = np.sum((V @ kernel) * V, axis=1)
        phi = phi / (self.N * Q) if self.joined else phi / (2 * np.mean(phi))
        return phi, log_q

    def residual(self, w, period):
        phi, _ = self.density(w, period)
        mirror = phi[::-1]
        return (w - w[::-1] - chi * (mirror - phi)
                + chi * (phi + mirror - 1) + np.mean(w) - chi / 2)

    def make_jacobian(self, w, period, res):
        h = 1e-4 / self.N
        self.jac = np.empty((self.M, self.M))
        for j in range(self.M):
            trial = w.copy()
            trial[j] += h
            self.jac[:, j] = (self.residual(trial, period) - res) / h

    # Newton iteration; the Jacobian is kept while it still works well.
    def solve(self, w, period):
        res = self.residual(w, period)
        for _ in range(200):
            if np.max(np.abs(res)) < 1e-9:
                break
            size = np.linalg.norm(res)
            fresh = self.jac is None
            if fresh:
                self.make_jacobian(w, period, res)
            step, t = np.linalg.solve(self.jac, -res), 1.0
            new = self.residual(w + step, period)
            if fresh:
                while (not np.linalg.norm(new) < (1 - 0.1 * t) * size
                       and t > 1e-3):
                    t /= 2
                    new = self.residual(w + t * step, period)
                if t < 1:
                    self.jac = None
            elif not np.linalg.norm(new) < 0.5 * size:
                self.jac = None
                continue
            w, res = w + t * step, new
        assert np.max(np.abs(res)) < 1e-8
        phi, log_q = self.density(w, period)
        assert np.max(np.abs(phi + phi[::-1] - 1)) < 1e-6
        free = -log_q + self.N * np.mean(chi * phi * phi[::-1] - 2 * w * phi)
        return w, phi, free

    def width(self, phi, period):
        norm = np.full(self.M, np.sqrt(2 / self.M))
        norm[0] = np.sqrt(1 / self.M)
        wave = 2 * np.pi * self.m / period
        slope = -np.sum((self.basis @ phi) * norm * wave
                        * np.sin(np.pi * self.m / 2))
        return 1 / abs(slope)


def starting_field(segments, points, period, joined=True):
    x = (np.arange(points) + 0.5) * period / (2 * points) - period / 4
    phi = 1 / (1 + np.exp(4 * x / delta))
    w = chi * (1 - 3 * phi) * (1 - phi)
    if joined:
        w -= 3 * np.pi**2 / (8 * (segments / 2) ** 2 * b**2) * x**2
    return w - np.mean(w) + chi / 2


def diblock(segments):
    guess = 1.1 * b * chi ** (1 / 6) * segments ** (2 / 3)
    points = int(round(guess / 2 / 0.65))
    film = Film(segments, points)
    w, _, free_mid = film.solve(starting_field(segments, points, guess), guess)
    periods = guess * np.array([0.94, 1.0, 1.06])
    free = [film.solve(w, periods[0])[2], free_mid,
            film.solve(w, periods[2])[2]]
    # Interpolate with a surface term, a stretching term and a constant.
    table = np.column_stack((np.ones(3), 1 / periods, periods**2))
    _, surface, stretch = np.linalg.solve(table, free)
    assert surface > 0 and stretch > 0
    best = (surface / (2 * stretch)) ** (1 / 3)
    assert 0.85 < best / guess < 1.15
    w, phi, _ = film.solve(w, best)
    return best, film.width(phi, best), np.max(phi)


# Separate long chains: a sharp test of the limiting width.
blend_lengths = [500, 1000, 2000]
blend_box = 50.0
blend_points = 80
blend_ratios = []
for n in blend_lengths:
    film = Film(n, blend_points, joined=False)
    start = starting_field(n, blend_points, 2 * blend_box, joined=False)
    _, phi, _ = film.solve(start, 2 * blend_box)
    blend_ratios.append(film.width(phi, 2 * blend_box) / delta)
blend_limit = 2 * blend_ratios[2] - blend_ratios[1]   # linear in 1/N
assert abs(blend_limit - 1) < 0.01

# Diblocks: wider than ideal, with an excess that falls as chains lengthen.
chain_lengths = [N_chain, 1000, 2000, 4000, 8000]
results = [diblock(n) for n in chain_lengths]
period, width_diblock, purity = results[0]
ratios = np.array([r[1] for r in results]) / delta
assert np.all(ratios > 1) and np.all(np.diff(ratios) < 0)
assert (ratios[-1] - 1) / (ratios[0] - 1) < 0.65
assert np.all(ratios[:3] > np.array(blend_ratios))
# Quadratic extrapolations, printed only to show how far they are reliable.
inverse_root = (chi * np.array(chain_lengths)) ** (-1 / 3)
fit_short = np.polyfit(inverse_root[1:4], ratios[1:4], 2)[-1]
fit_long = np.polyfit(inverse_root[2:5], ratios[2:5], 2)[-1]

fine_points = int(round(period / 2 / 0.3))
fine = Film(N_chain, fine_points)
_, phi_fine, _ = fine.solve(
    starting_field(N_chain, fine_points, period), period)
assert abs(fine.width(phi_fine, period) / width_diblock - 1) < 1e-3

# Capillary waves between wavelengths equal to the period and to Delta.
tension_kt = b * np.sqrt(chi / 6) / v_segment
q_low, q_high = 2 * np.pi / period, 2 * np.pi / delta
height_variance = np.log(q_high / q_low) / (2 * np.pi * tension_kt)
patch = 600.0
count = int(patch / delta) + 2
q_axis = 2 * np.pi / patch * np.arange(-count, count + 1)
q_squared = q_axis[:, None] ** 2 + q_axis[None, :] ** 2
chosen = q_squared[(q_squared > q_low**2) & (q_squared < q_high**2)]
mode_sum = np.sum(1 / chosen) / (tension_kt * patch**2)
assert abs(mode_sum / height_variance - 1) < 0.03
x = np.linspace(-15, 15, 6001)
gauss = np.exp(-x**2 / (2 * height_variance))
gauss /= np.sqrt(2 * np.pi * height_variance)
mean_slope = np.sum(gauss / np.cosh(2 * x / delta) ** 2) / delta
width_capillary = 1 / (mean_slope * (x[1] - x[0]))
assert width_capillary > delta

tension_si = tension_kt * k_boltzmann * temperature * 1e18 * 1e3

print(f"segment length b = {b:.2f} nm")
print(f"contact parameter chi = {chi:.3f}")
print(f"segments per diblock N = {N_chain}")
print(f"chi N = {chi * N_chain:.1f}")
print(f"segment volume v = {v_segment:.2f} nm^3")
print(f"temperature = {temperature:.0f} K")
print(f"sqrt(6 chi) = {np.sqrt(6 * chi):.4f}")
print(f"ideal width Delta = {delta:.3f} nm")
print(f"ideal width Delta = {10 * delta:.2f} angstrom")
print(f"width from direct minimization = {example_min[0]:.3f} nm")
print(f"tanh decay length Delta/2 = {delta / 2:.3f} nm")
print(f"10-90 % width, formula = {delta * np.arctanh(0.8):.3f} nm")
print(f"10-90 % width, minimization = {example_min[2]:.3f} nm")
print(f"gamma v/(kT), formula = {b * np.sqrt(chi / 6):.5f} nm")
print(f"gamma v/(kT), minimization = {example_min[1]:.5f} nm")
print(f"gamma/(kT) = {tension_kt:.4f} nm^-2")
print(f"interface tension gamma = {tension_si:.2f} mN/m")
print(f"segments in interface piece, order of magnitude 1/chi = {1 / chi:.0f}")
print(f"segments per block = {N_chain // 2}")
for n, ratio in zip(blend_lengths, blend_ratios):
    print(f"separate chains N={n}, chi N={chi * n:.0f}: "
          f"width/ideal {ratio:.4f}")
print(f"separate chains, extrapolated width/ideal = {blend_limit:.4f}")
print(f"diblock SCFT period = {period:.2f} nm")
print(f"line width (half period) = {period / 2:.2f} nm")
print(f"ideal width / line width = {200 * delta / period:.1f} %")
print(f"SCFT width / line width = {200 * width_diblock / period:.1f} %")
print(f"largest A fraction in SCFT = {purity:.4f}")
for n, result, ratio in zip(chain_lengths, results, ratios):
    print(f"diblock N={n}, chi N={chi * n:.0f}: width {result[1]:.3f} nm, "
          f"width/ideal {ratio:.3f}")
print(f"untested diblock fit, chi N 40 to 160: limit {fit_short:.3f}")
print(f"untested diblock fit, chi N 80 to 320: limit {fit_long:.3f}")
print(f"capillary rms displacement = {np.sqrt(height_variance):.3f} nm")
print(f"capillary variance, formula = {height_variance:.4f} nm^2")
print(f"capillary variance, mode sum = {mode_sum:.4f} nm^2")
print(f"ideal width with capillary waves = {width_capillary:.3f} nm")
print(f"discrete-bond field error / chi = {100 * bond_error:.2f} %")
print(f"ideal width at chi 10 % lower = {ideal_width(b, 0.9 * chi):.3f} nm")
print(f"ideal width at chi 10 % higher = {ideal_width(b, 1.1 * chi):.3f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
segment length b = 0.70 nm
contact parameter chi = 0.040
segments per diblock N = 500
chi N = 20.0
segment volume v = 0.15 nm^3
temperature = 450 K
sqrt(6 chi) = 0.4899
ideal width Delta = 2.858 nm
ideal width Delta = 28.58 angstrom
width from direct minimization = 2.858 nm
tanh decay length Delta/2 = 1.429 nm
10-90 % width, formula = 3.140 nm
10-90 % width, minimization = 3.140 nm
gamma v/(kT), formula = 0.05715 nm
gamma v/(kT), minimization = 0.05715 nm
gamma/(kT) = 0.3810 nm^-2
interface tension gamma = 2.37 mN/m
segments in interface piece, order of magnitude 1/chi = 25
segments per block = 250
separate chains N=500, chi N=20: width/ideal 1.0755
separate chains N=1000, chi N=40: width/ideal 1.0380
separate chains N=2000, chi N=80: width/ideal 1.0193
separate chains, extrapolated width/ideal = 1.0006
diblock SCFT period = 25.85 nm
line width (half period) = 12.92 nm
ideal width / line width = 22.1 %
SCFT width / line width = 33.8 %
largest A fraction in SCFT = 0.9825
diblock N=500, chi N=20: width 4.362 nm, width/ideal 1.526
diblock N=1000, chi N=40: width 3.803 nm, width/ideal 1.331
diblock N=2000, chi N=80: width 3.543 nm, width/ideal 1.240
diblock N=4000, chi N=160: width 3.376 nm, width/ideal 1.181
diblock N=8000, chi N=320: width 3.256 nm, width/ideal 1.139
untested diblock fit, chi N 40 to 160: limit 1.067
untested diblock fit, chi N 80 to 320: limit 1.018
capillary rms displacement = 0.959 nm
capillary variance, formula = 0.9198 nm^2
capillary variance, mode sum = 0.9198 nm^2
ideal width with capillary waves = 3.846 nm
discrete-bond field error / chi = 2.69 %
ideal width at chi 10 % lower = 3.012 nm
ideal width at chi 10 % higher = 2.725 nm
ALL CHECKS PASSED
```
